# Airy transmission of a triangular barrier

## Statement

An electron of energy $E>0$ moves along $x$, normal to a flat metal–semiconductor interface at $x=0$. Its potential energy is

$$V(x)=\begin{cases}0, & x<0\ \text{(metal)}\\ U-qFx, & x>0\ \text{(semiconductor)}\end{cases}$$

with $q>0$ the elementary charge and $F>0$ the magnitude of the field. Both sides have the same effective mass $m$. Define

$$D=U-E,\qquad k=\frac{\sqrt{2mE}}{\hbar},\qquad l=\left(\frac{\hbar^2}{2mqF}\right)^{1/3},\qquad z_0=\frac{D}{qFl},\qquad w=kl .$$

The sign of $D$ is free: $D>0$ means tunnelling, and $D<0$ means passage above the barrier top. With the Airy functions and their derivatives taken at $z_0$, set

$$N=\pi\left[w^2\left(\mathrm{Ai}^2+\mathrm{Bi}^2\right)+\mathrm{Ai}'^2+\mathrm{Bi}'^2\right].$$

The transmission and reflection probabilities are

$$\boxed{T=\frac{4w}{N+2w},\qquad R=\frac{N-2w}{N+2w}}$$

Four consequences are proved below.

1. **Tunnelling limit.** For $z_0\to+\infty$, with $\kappa=\sqrt{2mD}/\hbar$, the ratio of $T$ to
$$\frac{4k\kappa}{k^2+\kappa^2}\,\exp\!\left(-\tfrac43 z_0^{3/2}\right)$$
tends to 1.
2. **Limit above the barrier.** For $z_0\to-\infty$ at a fixed ratio $k_2/k$, with $k_2=\sqrt{2m(E-U)}/\hbar$, $T$ tends to the step value $4kk_2/(k+k_2)^2$.
3. **Barrier top.** At $E=U$,
$$T=\frac{2w}{2\pi\left[w^2\,\mathrm{Ai}(0)^2+\mathrm{Ai}'(0)^2\right]+w}.$$
4. **Reflection at every energy.** $R>0$ for every finite $z_0$ and every $w>0$.

## Premises

- The motion is one-dimensional and coherent, in one parabolic band with the same $m$ on both sides.
- The field is uniform for all $x>0$, and the potential contains no image-force term.
- Electrons arrive from the metal alone; no wave comes in from large $x$.
- The time factor is $e^{-iEt/\hbar}$, so $e^{ikx}$ with $k>0$ travels towards positive $x$.
- A prime on an Airy function, or on $f$ below, means the derivative with respect to its argument.

## Proof of the transmission formula

### Step 1: reduction to the Airy equation

For $x>0$ the stationary Schrödinger equation reads

$$\frac{\hbar^2}{2m}\frac{d^2\psi}{dx^2}=(D-qFx)\,\psi .$$

Introduce

$$z=\frac{D-qFx}{qFl}=z_0-\frac{x}{l}.$$

Then $d^2/dx^2=l^{-2}\,d^2/dz^2$ and $D-qFx=qFl\,z$, so that

$$\frac{d^2\psi}{dz^2}=\frac{2mqFl^3}{\hbar^2}\,z\,\psi=z\,\psi .$$

The last equality is the definition of $l$. The solutions are the combinations of $\mathrm{Ai}(z)$ and $\mathrm{Bi}(z)$.

### Step 2: the outgoing wave

As $x\to\infty$, $z=-s$ with $s=x/l-z_0\to+\infty$. Put $\theta=\tfrac23s^{3/2}+\tfrac{\pi}{4}$. The standard asymptotic forms are

$$\mathrm{Ai}(-s)\simeq\frac{\sin\theta}{\sqrt{\pi}\,s^{1/4}},\qquad \mathrm{Bi}(-s)\simeq\frac{\cos\theta}{\sqrt{\pi}\,s^{1/4}} .$$

Hence the combination

$$f(z)=\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)\simeq\frac{e^{i\theta}}{\sqrt{\pi}\,s^{1/4}}$$

has a phase that grows with $x$, since $d\theta/dx=\sqrt{s}/l>0$. It is the wave that leaves the interface. Its complex conjugate is the wave that comes in from large $x$, and the premises exclude it. Therefore $\psi=C f(z)$ for $x>0$.

### Step 3: the transmitted current

The probability current is $j=(\hbar/m)\,\mathrm{Im}(\psi^*\,d\psi/dx)$. With $d/dx=-l^{-1}d/dz$,

$$j_t=-\frac{\hbar|C|^2}{ml}\,\mathrm{Im}\left[(\mathrm{Bi}-i\,\mathrm{Ai})(\mathrm{Bi}'+i\,\mathrm{Ai}')\right]
=\frac{\hbar|C|^2}{ml}\left(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Bi}\,\mathrm{Ai}'\right).$$

The bracket is the Wronskian of the Airy functions, which equals $1/\pi$ at every $z$. Thus

$$j_t=\frac{\hbar|C|^2}{\pi ml}.$$

In the metal $\psi=e^{ikx}+r\,e^{-ikx}$, and the incident part carries $j_i=\hbar k/m$. The transmission probability is the ratio of the currents,

$$T=\frac{j_t}{j_i}=\frac{|C|^2}{\pi w}.$$

### Step 4: matching at the interface

The potential has a finite jump at $x=0$ and the masses are equal, so $\psi$ and $d\psi/dx$ are continuous:

$$1+r=Cf(z_0),\qquad ik(1-r)=-\frac{C}{l}f'(z_0).$$

Division of the second equation by $ik$ gives $1-r=iCf'(z_0)/w$. The sum and the difference of the two conditions yield

$$C=\frac{2}{f+if'/w},\qquad r=\frac{f-if'/w}{f+if'/w},$$

with $f$ and $f'$ taken at $z_0$. Separate the denominator into real and imaginary parts:

$$f+\frac{i f'}{w}=\left(\mathrm{Bi}-\frac{\mathrm{Ai}'}{w}\right)+i\left(\mathrm{Ai}+\frac{\mathrm{Bi}'}{w}\right).$$

Its squared modulus is

$$\left|f+\frac{if'}{w}\right|^2=\mathrm{Ai}^2+\mathrm{Bi}^2+\frac{\mathrm{Ai}'^2+\mathrm{Bi}'^2}{w^2}+\frac{2}{w}\left(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Bi}\,\mathrm{Ai}'\right)=\frac{N+2w}{\pi w^2}.$$

This is positive, so $C$ and $r$ are well defined. Insertion in $T=|C|^2/(\pi w)$ gives

$$T=\frac{4}{\pi w}\,\frac{\pi w^2}{N+2w}=\frac{4w}{N+2w}.$$

In the numerator of $r$ the sign of the Wronskian term is reversed, so its squared modulus is $(N-2w)/(\pi w^2)$. This gives $R=|r|^2=(N-2w)/(N+2w)$, and $R+T=1$ follows. $\blacksquare$

## Proof of the consequences

### Tunnelling limit

The definitions give $\kappa^2l^2=2mDl^2/\hbar^2=z_0$, hence $\kappa l=\sqrt{z_0}$. For $z_0\to+\infty$,

$$\mathrm{Bi}(z_0)\simeq\frac{e^{\zeta}}{\sqrt{\pi}\,z_0^{1/4}},\qquad \mathrm{Bi}'(z_0)\simeq\frac{z_0^{1/4}e^{\zeta}}{\sqrt{\pi}},\qquad \zeta=\tfrac23z_0^{3/2},$$

while $\mathrm{Ai}$ and $\mathrm{Ai}'$ decay as $e^{-\zeta}$ times powers of $z_0$. To leading order

$$N\simeq e^{2\zeta}\left(\frac{w^2}{\sqrt{z_0}}+\sqrt{z_0}\right).$$

The inequality of arithmetic and geometric means shows that the bracket is at least $2w$. The term $2w$ in the denominator of $T$ is therefore at most a fraction $e^{-2\zeta}$ of this leading form, and it drops out in the limit. What remains is

$$T\simeq\frac{4w\sqrt{z_0}}{w^2+z_0}\,e^{-2\zeta}=\frac{4k\kappa}{k^2+\kappa^2}\,e^{-\frac43z_0^{3/2}} .$$

The exponent is the WKB integral over the forbidden region $0<x<D/(qF)$. With $u=x/l$,

$$2\int_0^{D/(qF)}\frac{\sqrt{2m(D-qFx)}}{\hbar}\,dx=2\int_0^{z_0}\sqrt{z_0-u}\,du=\frac43z_0^{3/2}.$$

### Limit above the barrier

Let $z_0=-s_0$ with $s_0\to+\infty$. The asymptotic forms of Step 2 and their derivatives give

$$\pi(\mathrm{Ai}^2+\mathrm{Bi}^2)\simeq\frac{1}{\sqrt{s_0}},\qquad \pi(\mathrm{Ai}'^2+\mathrm{Bi}'^2)\simeq\sqrt{s_0},$$

because the squared sine and cosine add to 1. Hence

$$T\simeq\frac{4w}{w^2/\sqrt{s_0}+\sqrt{s_0}+2w}=\frac{4w\sqrt{s_0}}{(w+\sqrt{s_0})^2}.$$

Since $k_2^2l^2=2m(E-U)l^2/\hbar^2=s_0$, this is $4kk_2/(k+k_2)^2$. At fixed $E>U$ the limit is reached by letting $F\to0$: then $s_0$ grows as $F^{-2/3}$, while $w/\sqrt{s_0}=k/k_2$ stays fixed.

### Barrier top

At $z_0=0$ the Airy functions satisfy $\mathrm{Bi}(0)=\sqrt3\,\mathrm{Ai}(0)$ and $\mathrm{Bi}'(0)=-\sqrt3\,\mathrm{Ai}'(0)$, with

$$\mathrm{Ai}(0)=\frac{3^{-2/3}}{\Gamma(2/3)},\qquad \mathrm{Ai}'(0)=-\frac{3^{-1/3}}{\Gamma(1/3)} .$$

Thus $N=4\pi[w^2\mathrm{Ai}(0)^2+\mathrm{Ai}'(0)^2]$, and division of numerator and denominator of $T$ by 2 gives the stated form. For $F\to0$ at fixed $k$, $w$ grows as $F^{-1/3}$, so the transmission at the barrier top vanishes as $F^{1/3}$.

### Reflection at every energy

Write $P(z)=\mathrm{Ai}^2(z)+\mathrm{Bi}^2(z)$. The first task is to show that $P$ increases with $z$.

If $u$ and $v$ solve the Airy equation, their product $p=uv$ has $p''=2zp+2u'v'$. One more derivative gives

$$p'''=4zp'+2p .$$

The products $\mathrm{Ai}^2$, $\mathrm{Ai}\,\mathrm{Bi}$ and $\mathrm{Bi}^2$ are linearly independent, as their asymptotic forms show, and so span the solutions of this third-order equation. Another solution is

$$J(z)=\int_0^\infty t^{-1/2}e^{zt-t^3/12}\,dt,$$

because differentiation under the integral gives

$$J'''-4zJ'-2J=-4\int_0^\infty\frac{d}{dt}\left[t^{1/2}e^{zt-t^3/12}\right]dt=0 .$$

For $z=-s\to-\infty$ the substitution $t=\tau/s$ shows that $\sqrt{s}\,J(-s)\to\sqrt{\pi}$, without oscillation. A combination $\alpha\,\mathrm{Ai}^2+\beta\,\mathrm{Ai}\,\mathrm{Bi}+\gamma\,\mathrm{Bi}^2$, multiplied by $\pi\sqrt{s}$, approaches $\alpha\sin^2\theta+\beta\sin\theta\cos\theta+\gamma\cos^2\theta$. This is free of oscillation if and only if $\alpha=\gamma$ and $\beta=0$. Comparison of the constants gives

$$P(z)=\pi^{-3/2}\int_0^\infty t^{-1/2}e^{zt-t^3/12}\,dt .$$

The derivative of the integrand with respect to $z$ is positive, so $P'=2(\mathrm{Ai}\,\mathrm{Ai}'+\mathrm{Bi}\,\mathrm{Bi}')>0$.

Now let $Q=\mathrm{Ai}'^2+\mathrm{Bi}'^2$. Lagrange's identity and the Wronskian give

$$PQ=(\mathrm{Ai}\,\mathrm{Ai}'+\mathrm{Bi}\,\mathrm{Bi}')^2+(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Bi}\,\mathrm{Ai}')^2=\frac{P'^2}{4}+\frac1{\pi^2}>\frac1{\pi^2}.$$

The inequality of arithmetic and geometric means then yields

$$N=\pi(w^2P+Q)\ge2\pi w\sqrt{PQ}>2w ,$$

and therefore $R>0$. $\blacksquare$

## Illustration: over-barrier reflection in internal photoemission

A model of a PtSi/Si contact emits electrons from the silicide into silicon. The following parameters are assumed, and the results belong to this model:

| Assumed parameter | Value |
|---|---|
| Fermi energy above the metal band bottom, $E_F$ | 5 eV |
| Barrier height above the Fermi level, $\Phi_B$ | 0.85 eV |
| Common effective mass, $m/m_e$ | 0.3 |
| Field in the silicon, $F$ | 0.01 V/nm |

The photon energy is $h\nu=$ 0.90 eV. An electron at the Fermi level absorbs one photon and reaches the interface at normal incidence without energy loss. Then

$$E=E_F+h\nu,\qquad U=E_F+\Phi_B,\qquad D=\Phi_B-h\nu .$$

Here $D=$ −0.0500 eV, so the electron passes above the barrier top. The Airy length is $l=$ 2.33 nm and the energy scale is $qFl=$ 23.3 meV. These give $z_0=$ −2.14 and $w=$ 15.9, and with the Airy functions at this $z_0$, $N=$ 172.

The boxed formulas yield

- transmission $T=$ 0.312,
- reflection $R=$ 0.688.

More than half of these electrons are reflected although their energy exceeds the barrier. The step formula $4kk_2/(k+k_2)^2$ gives 0.309; the Airy value is higher by 1.1 %.

If the photon energy is lowered to $h\nu=\Phi_B$, the step formula gives zero because $k_2=0$. The barrier-top formula gives $T=$ 0.147 in the same field.